# Vortex Nernst signal from thermal force and viscous drag

A superconducting film at 85 K, in a field of 4.0 T normal to its plane, has a temperature gradient of 0.50 K/mm and carries no transport current. Two contacts 2.0 mm apart, on a line perpendicular to the gradient, show 0.97 µV. The same field would appear if a current density of 0.24 A/cm² were driven between them. Both numbers follow from a force balance on the vortices, given the flux-flow resistivity and the transport entropy of a vortex.

## Result and conventions

The field \(\mathbf B=B\hat{\mathbf z}\), \(B>0\), enters an extended type-II superconductor as vortices of areal density \(n=B/\Phi_0\), with \(\Phi_0=h/2e\). The temperature falls along \(+x\). SI units are used. In the linear regime, with quasiparticle thermoelectricity left out,

\[
e_N\equiv\frac{E_y}{-\partial_xT}=\frac{\rho_{\rm ff}S_\phi}{\Phi_0}. \tag{1}
\]

Here \(\rho_{\rm ff}\) is the ohmic flux-flow resistivity for current along \(y\), at the same \(T\) and \(B\). The transport entropy per unit length, \(S_\phi\), is defined by heat transport: at uniform temperature, a vortex moving with velocity \(\mathbf v\) contributes \(TS_\phi\mathbf v\) per unit length to the heat flow.

The vortex density is taken as uniform, and vortices enter and leave at the sample edges without a barrier. Otherwise they would pile up, and their repulsion would oppose the flow.

## Electric field of moving vortices

Let the pair charge be \(q=\pm2e\). Far from an isolated vortex the supercurrent vanishes, so the phase there obeys \(\hbar\nabla\theta=q\mathbf A\). Around one flux quantum along \(+z\),

\[
\oint\nabla\theta\cdot d\mathbf l=\frac{q\Phi_0}{\hbar}=2\pi\,\mathrm{sgn}(q).
\]

The winding is a whole number of turns, so it is unchanged when the vortices overlap, as they do at 4 T. Write \(\theta=\mathrm{sgn}(q)\,\chi\), so that \(\chi\) winds by \(+2\pi\) counterclockwise for either sign of charge. The phase evolves as \(\hbar\,\partial_t\theta=-qV\), which gives

\[
V=-\frac{\hbar}{2e}\,\partial_t\chi .
\]

Place contacts at \(y=0\) and \(y=W\), and let a vortex pass between them along \(+x\). Seen from the vortex, the upper contact turns from the \(+x\) direction through \(+y\) to \(-x\), so \(\chi\) there grows by \(\pi\). At the lower contact it changes by \(-\pi\). The difference grows by \(2\pi\) per crossing. A vortex passing outside the gap changes both angles equally and adds nothing.

Crossings occur at the rate \(nv_xW\), so the time-averaged voltage is

\[
V_{\rm top}-V_{\rm bottom}=-\frac{\hbar}{2e}\,2\pi nv_xW=-\Phi_0nv_xW .
\]

Since \(E_y=-(V_{\rm top}-V_{\rm bottom})/W\),

\[
E_y=n\Phi_0v_x=Bv_x,\qquad \mathbf E=B\,\hat{\mathbf z}\times\mathbf v=-\mathbf v\times\mathbf B . \tag{2}
\]

The vector form follows by rotation about \(z\). As a test, the phase difference was followed numerically for an array with spacings of 25 nm along \(x\) and 20 nm along \(y\), moving at 0.1 mm/s. The resulting field divided by \(Bv_x\) was 1.00000000.

## Drag and flux-flow resistivity

A current density \(\mathbf J\) delivers the power density

\[
\mathbf J\cdot\mathbf E=B\,\mathbf J\cdot(\hat{\mathbf z}\times\mathbf v)=B\,\mathbf v\cdot(\mathbf J\times\hat{\mathbf z}),
\]

by cyclic permutation of the triple product. Division by \(n=B/\Phi_0\) gives the power per unit vortex length, \(\mathbf v\cdot\mathbf f_L\), with

\[
\mathbf f_L=\Phi_0\,\mathbf J\times\hat{\mathbf z}.
\]

Let the viscous drag per unit length be \(-\eta\mathbf v\). Mutual repulsion cancels in the sum over all vortices, because pair forces are equal and opposite. The mean velocity therefore obeys \(\eta\mathbf v=\mathbf f_L\). For current along \(y\), \(\hat{\mathbf y}\times\hat{\mathbf z}=\hat{\mathbf x}\), and

\[
v_x=\frac{\Phi_0J_y}{\eta},\qquad E_y=\frac{B\Phi_0}{\eta}J_y,\qquad \rho_{\rm ff}=\frac{\Phi_0B}{\eta}. \tag{3}
\]

The energy account closes: \(n\eta v_x^2=(B/\Phi_0)\,\eta\,(\Phi_0J_y/\eta)^2=\rho_{\rm ff}J_y^2\).

## The thermal force

Let \(\mathbf j_Q\) be the transport heat flux. The entropy production \(\sigma\) per unit volume satisfies

\[
T\sigma=\mathbf J\cdot\mathbf E+\mathbf j_Q\cdot\left(-\frac{\nabla T}{T}\right).
\]

Divide by \(n\) and set \(\mathbf q=\mathbf j_Q/n\), the heat flow per unit vortex length:

\[
\frac{T\sigma}{n}=\mathbf v\cdot\mathbf f_L+\mathbf q\cdot\left(-\frac{\nabla T}{T}\right).
\]

The fluxes \(\mathbf v\) and \(\mathbf q\) thus belong to the driving forces \(\mathbf f_L\) and \(-\nabla T/T\). In linear response,

\[
\mathbf v=L_{11}\mathbf f_L+L_{12}\left(-\frac{\nabla T}{T}\right),\qquad
\mathbf q=L_{21}\mathbf f_L+L_{22}\left(-\frac{\nabla T}{T}\right).
\]

Ordinary heat conduction is contained in \(L_{22}\). At uniform temperature \(\mathbf v=\mathbf f_L/\eta\), so \(L_{11}=1/\eta\). The definition of \(S_\phi\) gives \(\mathbf q=TS_\phi\mathbf f_L/\eta\), so \(L_{21}=TS_\phi/\eta\).

Both fluxes change sign under time reversal, and Onsager reciprocity then reads \(L_{12}(B)=L_{21}(-B)\). For isotropic drag, \(\eta\) and \(S_\phi\) are unchanged when the field is reversed. Hence \(L_{12}=TS_\phi/\eta\), and

\[
\eta\mathbf v=\mathbf f_L-S_\phi\nabla T. \tag{4}
\]

For positive \(S_\phi\) the thermal force \(-S_\phi\nabla T\) points to the cold side. It is not minus the gradient of a local line free energy \(F(T)\). If \(F\) falls with temperature, \(-\nabla F=-(dF/dT)\nabla T\) points to the hot side. Equation (4) rests on the heat carried by the moving vortex.

A hopping model shows the sign explicitly. A vortex segment of length \(\ell\) hops a distance \(a\) over a barrier \(U\) between equally occupied sites at temperatures \(T_l\) and \(T_r\). With a force \(F\) on the segment and attempt rate \(\nu\), the forward and backward rates are

\[
k_+=\nu e^{-(U-Fa/2)/k_BT_l},\qquad k_-=\nu e^{-(U+Fa/2)/k_BT_r}.
\]

At equal temperatures and to first order in \(F\),

\[
v=a(k_+-k_-)=\mu F,\qquad \mu=\frac{\nu a^2}{k_BT}e^{-U/k_BT}.
\]

A forward hop takes \(U-Fa/2\) from the left bath and gives \(U+Fa/2\) to the right one. The mean transported heat is \(U\), so the segment carries entropy \(S_\phi\ell=U/T\). Now set \(F=0\) and \(T_l-T_r=\Delta T\). To first order in \(\Delta T\),

\[
v=a\nu e^{-U/k_BT}\frac{U\Delta T}{k_BT^2}=\mu\,\frac UT\,\frac{\Delta T}{a}=\mu S_\phi\ell\left(-\partial_xT\right).
\]

This is the drift expected from a force \(S_\phi\ell(-\partial_xT)\) toward the cold side. The value \(U/T\) assumes that all heat is exchanged at the two sites. If the temperature varies smoothly along the path, heat is also exchanged during the climb and descent and is carried less far. For a high sinusoidal barrier the force is then about half as large, with the same sign. At \(U=4k_BT\) the sinusoidal barrier gives 0.60 of the two-site force, and the ratio approaches one half only as \(U/k_BT\) grows. For the two-site model itself, with \(U=4k_BT\) and \(\Delta T/T=10^{-4}\), the unexpanded rates \(k_\pm\) gave a force whose ratio to \((U/T)\,\Delta T/a\) was 1.0000000. In this model the mobility may be strongly reduced by activation, yet the same mobility governs both experiments.

## Balance at zero current

With \(\mathbf J=0\), equation (4) gives \(v_x=S_\phi(-\partial_xT)/\eta\). Insert this into (2), and then use \(B/\eta=\rho_{\rm ff}/\Phi_0\) from (3):

\[
E_y=\frac{BS_\phi}{\eta}(-\partial_xT)=\frac{\rho_{\rm ff}S_\phi}{\Phi_0}(-\partial_xT).
\]

This is (1). If \(B\) is doubled with \(\eta\) and \(S_\phi\) held fixed, each vortex keeps its speed, but twice as many cross the contact line, and the signal doubles.

For the film, \(\rho_{\rm ff}=20\ \mu\Omega\,\mathrm{cm}=2.0\times10^{-7}\ \Omega\,\mathrm m\) and \(S_\phi=1.0\times10^{-14}\ \mathrm{J/(K\,m)}\). The chain of numbers is

\[
\eta=\frac{(2.068\times10^{-15})(4.0)}{2.0\times10^{-7}}=4.14\times10^{-8}\ \mathrm{N\,s/m^2},
\]

\[
S_\phi|\partial_xT|=(1.0\times10^{-14})(500)=5.0\times10^{-12}\ \mathrm{N/m},
\]

\[
v_x=\frac{5.0\times10^{-12}}{4.14\times10^{-8}}=1.21\times10^{-4}\ \mathrm{m/s},\qquad E_y=Bv_x=484\ \mu\mathrm{V/m}.
\]

Division by 500 K/m gives \(e_N=0.97\ \mu\mathrm{V/K}\), or \(9.7\times10^{-7}\) V/K. Over the 2.0 mm gap the voltage is 0.97 µV. It has the same digits as \(e_N\) because gradient times gap is 1 K here. Although the drift is only 0.12 mm/s, \(4.7\times10^8\) vortices cross the contact line each second.

## Equivalent current, Hall force and anisotropy

The thermal force equals the Lorentz force of an equivalent current defined by \(\Phi_0\mathbf J_{\rm eq}\times\hat{\mathbf z}=-S_\phi\nabla T\). For in-plane vectors \((\hat{\mathbf z}\times\mathbf g)\times\hat{\mathbf z}=\mathbf g\), so

\[
\mathbf J_{\rm eq}=\frac{S_\phi}{\Phi_0}\,\hat{\mathbf z}\times(-\nabla T). \tag{5}
\]

Its coefficient in the example is 4.84 A/(K m). Multiplication by 500 K/m gives 0.24 A/cm², the current density quoted at the start.

Now replace \(\eta\) by a drag matrix \(\Gamma(B)\), which may include a Hall force and in-plane anisotropy. Keep \(S_\phi\) a scalar, even in \(B\). Then \(L_{11}=\Gamma^{-1}(B)\) and \(L_{21}=TS_\phi\Gamma^{-1}(B)\). Reciprocity now includes a transpose:

\[
L_{12}(B)=L_{21}^{\mathsf T}(-B)=TS_\phi\left[\Gamma^{-1}(-B)\right]^{\mathsf T}=TS_\phi\Gamma^{-1}(B).
\]

The last step is the reciprocity of \(L_{11}\) itself. Thermal and Lorentz forces therefore enter with the same mobility, and \(\mathbf E=\hat\rho\,\mathbf J_{\rm eq}\). Since \(\mathbf J_{\rm eq}\) lies along \(+y\),

\[
\frac{E_y}{-\partial_xT}=\frac{\rho_{yy}S_\phi}{\Phi_0},\qquad
\frac{E_x}{-\partial_xT}=\frac{\rho_{xy}S_\phi}{\Phi_0}. \tag{6}
\]

In a film with anisotropic drag but scalar \(S_\phi\), the resistivity to insert is the one along the Nernst field, not the one along the gradient. The \(E_x\) term is the vortex part only. For \(\rho_{xy}/\rho_{yy}=0.01\) it is 0.01 µV/K in the example, far below the quasiparticle thermopower scale of about 7 µV/K implied by the \(E_F\) used later, so it does not describe the longitudinal field of a real film.

For isotropic drag with a Hall force,

\[
\Gamma=\begin{pmatrix}\eta&-\alpha\\ \alpha&\eta\end{pmatrix},\qquad
\Gamma^{-1}=\frac{1}{\eta^2+\alpha^2}\begin{pmatrix}\eta&\alpha\\-\alpha&\eta\end{pmatrix}.
\]

A force \(\Phi_0J_y\) along \(x\) gives \(v_x=\eta\Phi_0J_y/(\eta^2+\alpha^2)\). With \(\tan\theta=\alpha/\eta\),

\[
\rho_{yy}=\frac{\Phi_0B\,\eta}{\eta^2+\alpha^2}=\frac{\Phi_0B/\eta}{1+\tan^2\theta}.
\]

Using \(\Phi_0B/\eta\) instead of the measured \(\rho_{yy}\) overestimates the signal by the fraction \(\tan^2\theta\). This is \(10^{-4}\) for an assumed \(\tan\theta=0.01\).

## The reciprocal experiment

A current \(J_y\) at uniform temperature moves vortices at \(v_x=E_y/B=\rho_{\rm ff}J_y/B\). They carry the heat flux

\[
j_{Q,x}=nTS_\phi v_x=\frac{B}{\Phi_0}\,TS_\phi\,\frac{\rho_{\rm ff}J_y}{B}=Te_NJ_y .
\]

If no net heat can leave along \(x\), conduction must return it: \(Te_NJ_y-\kappa\,\partial_xT=0\). The Ettingshausen gradient is

\[
\partial_xT=\frac{Te_NJ_y}{\kappa}.
\]

For 100 A/cm² the heat flux is \(85\times9.67\times10^{-7}\times10^6=82\ \mathrm{W/m^2}\). With \(\kappa=5.0\) W/(K m) the gradient is 0.016 K/mm. It reverses with the current, which separates it from Joule heating.

In the Nernst experiment itself, vortices carry the heat flux \(T(S_\phi/\Phi_0)E_y\). Relative to ordinary conduction this is \(T(S_\phi/\Phi_0)e_N/\kappa=8\times10^{-5}\), so it barely alters the gradient.

## Pinning

Let a vortex meet a pinning force of period \(\lambda_p\) and amplitude \(f_p\), with thermal activation neglected:

\[
\eta\dot x=f-f_p\sin(2\pi x/\lambda_p).
\]

For \(0<f<f_p\) it comes to rest where the right side vanishes. For \(f>f_p\), put \(u=2\pi x/\lambda_p\) and \(t=\tan(u/2)\). The time per period is

\[
\tau=\frac{\eta\lambda_p}{2\pi}\int_0^{2\pi}\frac{du}{f-f_p\sin u}
=\frac{\eta\lambda_p}{2\pi}\,\frac2f\int_{-\infty}^{\infty}\frac{dt}{(t-f_p/f)^2+1-f_p^2/f^2}
=\frac{\eta\lambda_p}{\sqrt{f^2-f_p^2}},
\]

so the mean speed is

\[
\bar v=\frac{\lambda_p}{\tau}=\frac{\sqrt{f^2-f_p^2}}{\eta}.
\]

Far above threshold this approaches free flow, \(f/\eta\). Just above it, the free-flow resistivity in (1) gives far too large a signal.

If \(J_c\) is the critical current density, \(f_p=\Phi_0J_c\), and thermal depinning requires

\[
|\nabla T|>\frac{J_c\Phi_0}{S_\phi}.
\]

Even a weak \(J_c\) of 100 A/cm² gives a threshold of 207 K/mm, about 400 times the example's gradient. The Nernst voltage would then be zero in this model, which neglects thermal activation. That neglect needs a barrier \(f_p\lambda_p\ell/\pi\) well above \(k_BT\). For one independent vortex of length \(\ell=200\) nm and \(\lambda_p=23\) nm the barrier is only about \(0.003\,k_BT\) at 85 K, so such a vortex would move freely. A threshold this low can survive only if many vortices are pinned together. At such small driving forces, equation (1) therefore needs an ohmic response, as in a vortex liquid or in thermally activated flow at low drive. In practice, \(\rho_{\rm ff}\) should be measured at current densities near \(J_{\rm eq}\), not taken from the slope of a voltage curve far above \(J_c\).

## Comparison with a real film

The parameters are rough typical values for a film resembling YBa₂Cu₃O₇, with \(T_c=92\) K and the field along the c axis. A vortex signal of the order of 1 µV/K is the right rough size for such cuprates. The chosen point is meant to lie in the vortex liquid; an ohmic response at 0.24 A/cm² must confirm this for a given film. If pinning persists there, the signal can fall to zero. The value of \(\kappa\) describes the superconductor alone. A substrate provides a parallel heat path and lowers the Ettingshausen gradient by the ratio of the thermal conductances. For a 200 nm film on a 0.5 mm substrate with an assumed \(\kappa=15\) W/(K m) this factor is about \(10^{-4}\), so the 0.016 K/mm found above applies only to a free-standing sample.

Quasiparticles add a term whose scale may be estimated as \((\pi^2/3)(k_B/e)(k_BT/E_F)\tan\theta\), the thermopower scale of a degenerate metal times the Hall tangent. With \(E_F=0.3\) eV and \(\tan\theta=0.01\) this is 0.07 µV/K, about 7 % of the vortex signal. The estimate fixes neither the sign nor the prefactor: for a degenerate parabolic band with relaxation time \(\tau\propto E^r\) the term is \(r\) times this scale, and it vanishes for constant \(\tau\). Across a sample 1.0 mm long the temperature drops by 0.50 K, which is 7 % of \(T_c-T\). Parameters that vary as \(T_c-T\) change by about that fraction from end to end.

Thermal fluctuations are a larger concern. With a penetration depth of 350 nm and coherence lengths \(\xi=5.0\) nm in the plane and \(\xi_c=0.7\) nm across it, the Ginzburg–Landau critical field \(\Phi_0/(2\sqrt2\,\pi\lambda\xi)\) is 0.13 T. The zero-field condensation energy in the volume \(\xi^2\xi_c\) is then 0.8 meV, while \(k_BT\) is 7.3 meV. The field of 4 T lowers the condensation energy further. The ratio of about 9.5 overstates the effect, because it enters physical quantities with a small prefactor. The zero-field Gaussian correction to the heat capacity is \(\sqrt2\times9.5/(16\pi)\approx0.27\) of the mean-field jump. Corrections of tens of percent still make mean-field values of \(S_\phi\) or \(\rho_{\rm ff}\) unreliable at this point. Both should be treated as measured quantities. After subtraction of the quasiparticle part, the working formula is \(S_\phi=\Phi_0e_N/\rho_{yy}\), with both measurements made at the same temperature and field. The full set of values is in the numerical output below.

## Computed results

```
TESTS
phase-slip field / (B v): 1.00000000
largest Nernst error, 3 drag laws: 1.3e-15
(Phi0 B/eta)/rho_yy at tan(Hall)=0.3: 1.0900
hopping thermal force / (S |grad T|): 1.0000000
pinned speed, drive 1.5 f_p: 1.116 f_p/eta
square-root law, drive 1.5 f_p: 1.118 f_p/eta
pinned speed, drive 0.8 f_p: 0.002 f_p/eta
INPUTS (rough typical values)
temperature: 85 K;  Tc: 92 K
magnetic field: 4.0 T
flux-flow resistivity: 20.0 microohm cm
transport entropy: 1.0e-14 J/(K m)
temperature gradient: 0.50 K/mm
contact gap: 2.0 mm
sample length along gradient: 1.0 mm
thermal conductivity: 5.0 W/(K m)
RESULTS
flux quantum: 2.0678e-15 Wb
vortex density: 1.934e+15 1/m^2
drag coefficient: 4.136e-08 N s/m^2
thermal force per length: 5.00e-12 N/m
vortex velocity: 0.1209 mm/s
Nernst field: 483.6 microV/m
Nernst signal: 0.967 microV/K = 9.672e-07 V/K
Nernst voltage: 0.967 microV
vortices crossing contact line: 4.677e+08 1/s
S_phi/Phi0: 4.836 A/(K m)
equivalent current density: 0.242 A/cm^2
test current for Ettingshausen: 100 A/cm^2
heat flux at test current: 82.2 W/m^2
Ettingshausen gradient: 0.0164 K/mm
NEGLECTED EFFECTS (estimates)
Fermi energy assumed: 0.3 eV
tangent of Hall angle assumed: 0.01
quasiparticle Nernst scale: 0.069 microV/K
its share of vortex signal: 7.2 %
Hall correction tan^2: 1.0e-04
vortex heat / conducted heat: 8.0e-05
temperature drop in sample: 0.50 K
drop / (Tc - T): 7.1 %
weak critical current assumed: 100 A/cm^2
pinning threshold gradient: 207 K/mm
penetration depth assumed: 350 nm
coherence lengths assumed: 5.0, 0.7 nm
thermodynamic critical field: 0.133 T
condensation energy in xi^2 xi_c: 0.77 meV
thermal energy kT: 7.32 meV
kT / condensation energy: 9.5
```
